# Why a straight Tauc segment fixes neither gap nor type: test program

```python
"""
Result under test: a Gaussian-broadened Elliott edge of a DIRECT allowed gap
has an inflection point, hence a nearly straight segment, in every Tauc plot
(alpha*E)^m with 0 < m <= 2, and the intercepts increase with m.

Symbols: x = (E - Eg)/R, R exciton Rydberg, s = sigma/R broadening,
f = alpha*E scaled so that free pairs without broadening give sqrt(x),
L = f/f', Lp = dL/dx. Claims: tangent intercept x - L/m; inflection at Lp = m;
for a short window of width w, 1 - R^2 = w^2 (m - Lp)^2 / (60 L^2).
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import zeta

NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)
N_LINES = 300
EXPONENTS = {"1/3": 1/3, "1/2": 1/2, "2/3": 2/3, "2": 2.0}


def edge(x, s, coulomb=True):
    """Broadened edge and its first two derivatives with respect to x."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    top = np.sqrt(max(x.max(), 0.0) + 10*s)
    t = 0.5*top*(NODES + 1)
    measure = 0.5*top*WEIGHTS*2*t
    if coulomb:
        n = np.arange(1, N_LINES + 1)
        rest = 4*np.pi*zeta(3, N_LINES + 1)
        continuum = 2*np.pi/(1 - np.exp(-2*np.pi/t))
        energy = np.concatenate((-1/n**2, [0.0], t**2))
        strength = np.concatenate((4*np.pi/n**3, [rest], measure*continuum))
    else:
        energy, strength = t**2, measure*t
    u = (x[:, None] - energy)/s
    g = strength*np.exp(-u**2/2)/(s*np.sqrt(2*np.pi))
    return g.sum(1), (-u*g).sum(1)/s, ((u**2 - 1)*g).sum(1)/s**2


def length_and_slope(x, s, coulomb=True):
    f, f1, f2 = edge(x, s, coulomb)
    return f/f1, 1 - f*f2/f1**2


def first_inflection(m, s, coulomb=True):
    """Lowest x at which Lp reaches m, searched on the rising flank."""
    start = (-1.0 if coulomb else 0.0) - 8*s
    grid = np.linspace(start, 6*s, 2000)
    f, f1, f2 = edge(grid, s, coulomb)
    falling = np.flatnonzero(f1 <= 0)
    end = falling[0] if falling.size else grid.size
    lp = 1 - f[:end]*f2[:end]/f1[:end]**2
    above = np.flatnonzero(lp >= m)
    assert above.size and above[0] > 0, "no inflection found"
    i = above[0]
    return brentq(lambda z: length_and_slope(z, s, coulomb)[1][0] - m,
                  grid[i-1], grid[i], xtol=1e-12)


def tangent_intercept(x, m, s, coulomb=True):
    return x - length_and_slope(x, s, coulomb)[0][0]/m


def line_fit(x, y):
    """Least squares line: zero crossing, R^2, largest residual / span."""
    xc = x - x.mean()
    slope = (xc @ y)/(xc @ xc)
    residual = y - y.mean() - slope*xc
    r2 = 1 - (residual @ residual)/np.sum((y - y.mean())**2)
    return x.mean() - y.mean()/slope, r2, np.abs(residual).max()/np.ptp(y)


def window_fit(center, width, m, s):
    x = np.linspace(center - width/2, center + width/2, 401)
    return line_fit(x, edge(x, s)[0]**m)


# Model parameters in eV
gap, rydberg, sigma = 2.0, 0.020, 0.030
s0 = sigma/rydberg

# Elliott strengths against diagonalization of -d2/dr2 - 2/r in a box
h, box = 0.02, 60.0
r = h*np.arange(1, int(round(box/h)))
levels, vectors = eigh_tridiagonal(2/h**2 - 2/r, -np.ones(r.size - 1)/h**2,
                                   select='v', select_range=(-2.0, 16.0))
slope0 = (4*vectors[0] - vectors[1])/(2*h)/np.sqrt(h)
probe = np.linspace(-4, 4, 17)
gauss = np.exp(-((probe[:, None] - levels)/s0)**2/2)/(s0*np.sqrt(2*np.pi))
from_box = np.pi*(gauss*slope0**2).sum(1)
box_error = np.max(np.abs(from_box/edge(probe, s0)[0] - 1))
assert box_error < 3e-3, box_error      # finite-difference error of order h^2

# High-energy limit of the local exponent of the unbroadened continuum
mp.mp.dps = 40
def sommerfeld(z):
    return 2*mp.pi/(1 - mp.exp(-2*mp.pi/mp.sqrt(z)))
big = mp.mpf(10000)
c0, c1, c2 = sommerfeld(big), mp.diff(sommerfeld, big), mp.diff(sommerfeld, big, 2)
lp_high = float(1 - c0*c2/c1**2)
assert abs(lp_high - (2 + np.pi/100)) < 1e-4

# Inflections: Lp = m against the steepest point of the actual Tauc curve
grid = np.arange(-8, 3, 0.005)
curve = edge(grid, s0)[0]
inflection = {}
for name, m in EXPONENTS.items():
    inflection[name] = first_inflection(m, s0)
    steepest = grid[np.argmax(np.gradient(curve**m, grid))]
    assert abs(steepest - inflection[name]) < 0.01

# Tangent intercept and the law for R^2 against explicit short-window fits
center = first_inflection(1.0, s0)
for m in EXPONENTS.values():
    for place in (center - 0.5*s0, center, center + 0.3*s0):
        fitted = window_fit(place, 0.02*s0, m, s0)[0]
        assert abs(fitted - tangent_intercept(place, m, s0)) < 2e-3
length, lp = (v[0] for v in length_and_slope(center, s0))
for m in (0.5, 2.0):
    width = 0.2*s0
    deficit = 1 - window_fit(center, width, m, s0)[1]
    law = width**2*(m - lp)**2/(60*length**2)
    assert abs(deficit/law - 1) < 0.05   # next order in the window width

# Rate of change of the intercept with the exponent
dm = 1e-3
ends = [tangent_intercept(first_inflection(1 + d, s0), 1 + d, s0) for d in (-dm, dm)]
assert abs((ends[1] - ends[0])/(2*dm)/length - 1) < 1e-3

# Narrow-line limit
for m in EXPONENTS.values():
    found = tangent_intercept(first_inflection(m, 0.1), m, 0.1)
    assert abs(found - (-1 - 2*0.1/np.sqrt(m))) < 1e-4

print(f"gap {gap:.3f} eV, Rydberg {rydberg:.3f} eV, sigma {sigma:.3f} eV")
print(f"1s exciton energy {gap - rydberg:.3f} eV")
print(f"largest relative difference from box diagonalization {box_error:.1e}")
print(f"local exponent Lp of continuum at x = 10000: {lp_high:.5f}")
wide = np.linspace(-3, 12, 1501)
f_wide = edge(wide, s0)[0]
drop = np.max((np.maximum.accumulate(f_wide) - f_wide)/np.maximum.accumulate(f_wide))
print(f"drop of alpha*E behind the maximum of the broadened edge {100*drop:.2f} percent")

print(f"Own windows, width {sigma:.3f} eV, centred on each inflection:")
previous = -np.inf
for name, m in EXPONENTS.items():
    x = inflection[name]
    tangent = tangent_intercept(x, m, s0)
    fitted, r2, worst = window_fit(x, s0, m, s0)
    assert previous < tangent < 0 and r2 > 0.99
    previous = tangent
    print(f" m={name}: inflection {gap + rydberg*x:.4f} eV, "
          f"L {1000*rydberg*length_and_slope(x, s0)[0][0]:.2f} meV")
    print(f"   tangent intercept {gap + rydberg*tangent:.4f} eV, "
          f"shift from gap {1000*rydberg*tangent:.1f} meV")
    print(f"   fit intercept {gap + rydberg*fitted:.4f} eV, R2 {r2:.5f}, "
          f"largest residual {100*worst:.2f} percent of span")

low, high = center - s0/2, center + s0/2
print(f"Common window {gap + rydberg*low:.4f} to {gap + rydberg*high:.4f} eV:")
lp_ends = length_and_slope(np.array([low, high]), s0)[1]
print(f" Lp at lower end {lp_ends[0]:.3f}, at upper end {lp_ends[1]:.3f}")
print(f" L at window centre {1000*rydberg*length:.2f} meV")
for name, m in EXPONENTS.items():
    fitted, r2, worst = window_fit(center, s0, m, s0)
    assert r2 > 0.97
    print(f" m={name}: intercept {gap + rydberg*fitted:.4f} eV, R2 {r2:.4f}, "
          f"largest residual {100*worst:.1f} percent of span")

print("Scan of broadening, (tangent intercept - gap)/Rydberg:")
for s in (0.1, 0.5, 1.5, 5.0, 30.0):
    shifts = [tangent_intercept(first_inflection(m, s), m, s)
              for m in EXPONENTS.values()]
    assert np.all(np.diff(shifts) > 0)
    if s <= 5:
        assert max(shifts) < 0
    print(f" sigma/R={s:4.1f}: m=1/2 {shifts[1]:.3f}, m=2 {shifts[3]:.3f}")

# Control: broadened free-pair edge, energies in units of sigma
x_free = first_inflection(2.0, 1.0, coulomb=False)
shift_free = tangent_intercept(x_free, 2.0, 1.0, coulomb=False)
assert 0 < shift_free < 0.5
lp_free = length_and_slope(np.array([4.0, 8.0]), 1.0, coulomb=False)[1]
assert np.all(np.abs(lp_free - 2) < 0.15)
print(f"Free pairs, m=2: inflection {x_free:.3f} sigma above gap, "
      f"intercept shift {shift_free:+.3f} sigma")
print(f" free-pair Lp at 4 sigma {lp_free[0]:.3f}, at 8 sigma {lp_free[1]:.3f}")
lp_exciton = length_and_slope(np.array([4*s0, 8*s0]), s0)[1]
print(f" Elliott Lp at 4 sigma {lp_exciton[0]:.3f}, at 8 sigma {lp_exciton[1]:.3f}")

# Converse: ideal indirect edge read with the direct exponent
distance, width = 0.200, 0.060
energy = np.linspace(gap + distance - width/2, gap + distance + width/2, 401)
false_gap, r2, worst = line_fit(energy, ((energy - gap)**2)**2)
predicted = gap + 0.75*distance
assert abs(false_gap - predicted) < 0.005 and r2 > 0.98
print(f"Indirect edge, window centre {gap + distance:.3f} eV, width {width:.3f} eV:")
print(f" m=2 fit intercept {false_gap:.4f} eV, tangent value {predicted:.4f} eV")
print(f" R2 {r2:.4f}, largest residual {100*worst:.1f} percent of span")

print("success")
```

It prints:

```
gap 2.000 eV, Rydberg 0.020 eV, sigma 0.030 eV
1s exciton energy 1.980 eV
largest relative difference from box diagonalization 1.1e-03
local exponent Lp of continuum at x = 10000: 2.03141
drop of alpha*E behind the maximum of the broadened edge 2.24 percent
Own windows, width 0.030 eV, centred on each inflection:
 m=1/3: inflection 1.9337 eV, L 18.15 meV
   tangent intercept 1.8792 eV, shift from gap -120.8 meV
   fit intercept 1.8785 eV, R2 0.99996, largest residual 0.50 percent of span
 m=1/2: inflection 1.9448 eV, L 22.70 meV
   tangent intercept 1.8994 eV, shift from gap -100.6 meV
   fit intercept 1.8985 eV, R2 0.99993, largest residual 0.69 percent of span
 m=2/3: inflection 1.9517 eV, L 26.70 meV
   tangent intercept 1.9117 eV, shift from gap -88.3 meV
   fit intercept 1.9107 eV, R2 0.99988, largest residual 0.87 percent of span
 m=2: inflection 1.9724 eV, L 50.94 meV
   tangent intercept 1.9469 eV, shift from gap -53.1 meV
   fit intercept 1.9455 eV, R2 0.99941, largest residual 1.97 percent of span
Common window 1.9453 to 1.9753 eV:
 Lp at lower end 0.510, at upper end 2.427
 L at window centre 33.72 meV
 m=1/3: intercept 1.8587 eV, R2 0.9942, largest residual 5.3 percent of span
 m=1/2: intercept 1.8921 eV, R2 0.9967, largest residual 4.3 percent of span
 m=2/3: intercept 1.9088 eV, R2 0.9984, largest residual 3.3 percent of span
 m=2: intercept 1.9418 eV, R2 0.9884, largest residual 7.9 percent of span
Scan of broadening, (tangent intercept - gap)/Rydberg:
 sigma/R= 0.1: m=1/2 -1.283, m=2 -1.141
 sigma/R= 0.5: m=1/2 -2.409, m=2 -1.689
 sigma/R= 1.5: m=1/2 -5.030, m=2 -2.653
 sigma/R= 5.0: m=1/2 -13.232, m=2 -4.372
 sigma/R=30.0: m=1/2 -65.932, m=2 -6.466
Free pairs, m=2: inflection 1.986 sigma above gap, intercept shift +0.296 sigma
 free-pair Lp at 4 sigma 2.097, at 8 sigma 2.017
 Elliott Lp at 4 sigma 0.292, at 8 sigma 2.331
Indirect edge, window centre 2.200 eV, width 0.060 eV:
 m=2 fit intercept 2.1484 eV, tangent value 2.1500 eV
 R2 0.9868, largest residual 7.8 percent of span
success
```
